# Why compact excitons need many bands but few k points: verification in Python

```python
"""
Result under test: with a point hole and a contact attraction, a compact
exciton needs many bands but few k points. A hole as wide as a real valence
orbital needs far fewer bands, and a Coulomb tail can make the k-grid error
algebraic.
Model (atomic units): an electron in the potential -V0 cos(2 pi x/a) is
attracted by a hole from a flat valence band, with contact strength g.
n_k k points = ring of n_k cells; n_c = number of conduction bands kept.
  k-grid error : -2 g rho0 exp(-kappa n_k a), leading order, all bands kept.
                 A sharp band cutoff adds a small algebraic term, which
                 dominates for the compact exciton with 161 bands from
                 3 k points on. With one band its error is positive.
  band error   : 2 a g^2 rho0 / (pi^2 n_c), i.e. (cutoff energy)^(-1/2)
rho0 = electron density at the hole, kappa = decay rate of the exciton.
A Gaussian hole density of standard deviation s ends the power law.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import block_diag, eigh
from scipy.optimize import brentq
from scipy.special import erfc

A = 6.0            # lattice constant, bohr
V0 = 0.2           # potential amplitude, hartree
G_COMPACT = 1.0    # contact strengths, hartree bohr
G_WIDE = 0.02
HOLE_WIDTH = 0.05  # bohr
WINDOW = 1.0       # bohr
TARGET = 0.05      # accepted relative error of the binding energy
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


@lru_cache(maxsize=None)
def bands(n_k, half):
    """Energies, plane-wave coefficients and wave numbers on the k grid."""
    b = 2 * np.pi / A
    m = np.arange(-half, half + 1)
    hop = np.full(2 * half, -V0 / 2)
    energies, coeffs, waves = [], [], []
    for j in range(-(n_k // 2), n_k // 2 + 1):
        q = b * (j / n_k + m)
        h = np.diag(q**2 / 2) + np.diag(hop, 1) + np.diag(hop, -1)
        e, c = np.linalg.eigh(h)
        energies.append(e)
        coeffs.append(c)
        waves.append(q)
    return np.array(energies), np.array(coeffs), np.array(waves)


def amplitude_at_hole(n_k, n_c, half):
    c = bands(n_k, half)[1]
    return c[:, :, :n_c].sum(axis=1).ravel() / np.sqrt(n_k * A)


def shape_matrix(n_k, n_c, half, transform):
    """Band matrix of a function of x given by its Fourier transform."""
    _, c, q = bands(n_k, half)
    q = q.ravel()
    u = transform(q[:, None] - q[None, :]) / (n_k * A)
    rotation = block_diag(*[ck[:, :n_c] for ck in c])
    return rotation.T @ u @ rotation


def exciton(g, n_k, n_c, half, transform=None):
    """Lowest eigenpair of the exciton matrix; default is a point hole."""
    e = bands(n_k, half)[0][:, :n_c].ravel()
    if transform is None:
        d = amplitude_at_hole(n_k, n_c, half)
        attraction = np.outer(d, d)
    else:
        attraction = shape_matrix(n_k, n_c, half, transform)
    val, vec = eigh(np.diag(e) - g * attraction, subset_by_index=[0, 0])
    return val[0], vec[:, 0]


def gaussian(s):
    return lambda q: np.exp(-(q * s)**2 / 2)


def window_transform(q):
    return WINDOW * np.sinc(q * WINDOW / (2 * np.pi))


EDGE = bands(1, 40)[0][0, 0]


def decaying_solution(energy):
    """Decay rate and logarithmic slope at x=0+ from one-cell integration."""
    def rhs(x, y):
        f = 2 * (-V0 * np.cos(2 * np.pi * x / A) - energy)
        return [y[1], f * y[0], y[3], f * y[2]]
    sol = solve_ivp(rhs, (0, A), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-11, atol=1e-12)
    c, _, s, ds = sol.y[:, -1]
    half_trace = (c + ds) / 2
    growth = half_trace + np.sqrt(max(half_trace**2 - 1, 0.0))
    return np.log(growth) / A, (1 / growth - c) / s


def reference_energy(g):
    """Infinite crystal, all bands: the cusp demands slope = -g."""
    return brentq(lambda e: -decaying_solution(e)[1] - g,
                  EDGE - 2, EDGE - 1e-8, xtol=1e-13, rtol=1e-13)


def reference(g):
    e = reference_energy(g)
    h = 0.01 * g
    rho0 = -(reference_energy(g + h) - reference_energy(g - h)) / (2 * h)
    return e, rho0, decaying_solution(e)[0]


# --- Static-hole reduction: explicit valence Bloch functions, quadrature
n_k, n_c, s_test = 3, 5, 0.3
_, c, q = bands(n_k, 10)
length = n_k * A
x = np.arange(360) * length / 360
pairs = []
for j in range(n_k):
    k = 2 * np.pi / A * (j - n_k // 2) / n_k
    valence = np.zeros(len(x), complex)
    for cell in range(n_k):
        d = (x - cell * A + length / 2) % length - length / 2
        orbital = np.exp(-d**2 / (4 * s_test**2))
        orbital /= (2 * np.pi * s_test**2)**0.25
        valence += np.exp(1j * k * cell * A) * orbital / np.sqrt(n_k)
    waves = np.exp(1j * np.outer(x, q[j])) / np.sqrt(length)
    conduction = waves @ c[j][:, :n_c]
    pairs.append(conduction * valence.conj()[:, None])
pairs = np.hstack(pairs)
explicit = pairs.conj().T @ pairs * (x[1] - x[0])
static = shape_matrix(n_k, n_c, 10, gaussian(s_test))
reduction_error = np.abs(explicit - static).max()
assert reduction_error < 1e-9

# --- Reference excitons
e_c, rho_c, kappa_c = reference(G_COMPACT)
e_w, rho_w, kappa_w = reference(G_WIDE)
bind_c, bind_w = EDGE - e_c, EDGE - e_w
assert 1 / kappa_c < A < 1 / kappa_w

# --- Band tail of the compact exciton, point hole and smeared hole
HALF, NK = 100, 5
counts = [11, 21, 41, 81, 161]
cut_q = np.pi * np.array(counts) / A
cut_e = cut_q**2 / 2
tail = np.array([exciton(G_COMPACT, NK, n, HALF)[0] - e_c for n in counts])
law = 2 * A * G_COMPACT**2 * rho_c / (np.pi**2 * np.array(counts))
ratio = tail / law
exponent = np.log(tail[-1] / tail[-2]) / np.log(cut_e[-1] / cut_e[-2])
assert abs(ratio[-1] - 1) < 0.04        # next order is of relative size 1/n_c
assert abs(ratio[-1] - 1) < abs(ratio[-2] - 1) < abs(ratio[-3] - 1)
assert abs(exponent + 0.5) < 0.02

full = 2 * HALF + 1
e_s, v_s = exciton(G_COMPACT, NK, full, HALF, gaussian(HOLE_WIDTH))
rho_s = (v_s @ amplitude_at_hole(NK, full, HALF))**2
tail_s = np.array([exciton(G_COMPACT, NK, n, HALF, gaussian(HOLE_WIDTH))[0]
                   - e_s for n in counts])
b = cut_q * HOLE_WIDTH
cut_factor = np.exp(-b**2) - np.sqrt(np.pi) * b * erfc(b)
law_s = 2 * G_COMPACT**2 * rho_s / (np.pi * cut_q) * cut_factor
exponent_s = np.log(tail_s[3] / tail_s[2]) / np.log(cut_e[3] / cut_e[2])
assert np.all(np.abs(tail_s[1:3] / law_s[1:3] - 1) < 0.10)  # leading order
assert exponent_s < -2

# --- Extrapolation in 1/n_c from two cutoffs
n1, n2 = counts[2], counts[3]
extrapolated = (n2 * tail[3] - n1 * tail[2]) / (n2 - n1)
assert abs(extrapolated) < 0.1 * tail[3]

# --- k-grid error at fixed band number
k_err_c = (exciton(G_COMPACT, 1, 161, HALF)[0]
           - exciton(G_COMPACT, NK, 161, HALF)[0])
k_law_c = -2 * G_COMPACT * rho_c * np.exp(-kappa_c * A)
HALF_W, NK_W, NC_W, NK_TEST = 40, 61, 15, 31
e_w_ref = exciton(G_WIDE, NK_W, NC_W, HALF_W)[0]
k_err_w = exciton(G_WIDE, NK_TEST, NC_W, HALF_W)[0] - e_w_ref
k_law_w = -2 * G_WIDE * rho_w * np.exp(-kappa_w * NK_TEST * A)
# The finite band number shifts kappa slightly, hence the tolerance.
assert abs(k_err_c / k_law_c - 1) < 0.10
assert abs(k_err_w / k_law_w - 1) < 0.10

# --- One band only: what it captures, and whether more k points help
one_c = EDGE - exciton(G_COMPACT, NK, 1, HALF)[0]
one_c_fine = EDGE - exciton(G_COMPACT, 15, 1, HALF)[0]
one_w = EDGE - exciton(G_WIDE, NK_W, 1, HALF_W)[0]
assert one_c / bind_c < 0.6 and one_w / bind_w > 0.85
assert abs(one_c_fine - one_c) < 0.01 * (bind_c - one_c)

# --- Sharpest localization that a few bands allow
best = {}
for n in (1, 3, 5, 11):
    matrix = shape_matrix(NK, n, HALF, window_transform)
    best[n] = np.linalg.eigvalsh(matrix)[-1]
_, v = exciton(G_COMPACT, NK, 161, HALF)
held = v @ shape_matrix(NK, 161, HALF, window_transform) @ v
_, c, q = bands(NK, HALF)
x = np.linspace(-WINDOW / 2, WINDOW / 2, 401)
density = sum(np.abs(np.exp(1j * np.outer(x, q[j])) @ c[j][:, 0])**2
              for j in range(NK)) / (NK * A)
bound = trapezoid(density, x)
assert best[1] <= bound + 1e-5          # quadrature error of the bound
assert best[1] < best[3] < held < best[11]

# --- Smallest odd numbers of bands and k points for the target error


def needed_bands(g, n_k, half, e_ref, binding):
    n = 1
    while exciton(g, n_k, n, half)[0] - e_ref > TARGET * binding:
        n += 2
    return n


def needed_k(g, n_c, half, e_ref, binding):
    n = 1
    while abs(exciton(g, n, n_c, half)[0] - e_ref) > TARGET * binding:
        n += 2
    return n


nc_c = needed_bands(G_COMPACT, NK, HALF, e_c, bind_c)
nc_w = needed_bands(G_WIDE, NK_W, HALF_W, e_w, bind_w)
nk_c = needed_k(G_COMPACT, 161, HALF,
                exciton(G_COMPACT, NK, 161, HALF)[0], bind_c)
nk_w = needed_k(G_WIDE, NC_W, HALF_W, e_w_ref, bind_w)
nc_c_est = (2 * A * G_COMPACT**2 * rho_c / (np.pi**2 * TARGET * bind_c))
nk_c_est = np.log(2 * G_COMPACT * rho_c / (TARGET * bind_c)) / (kappa_c * A)
nk_w_est = np.log(2 * G_WIDE * rho_w / (TARGET * bind_w)) / (kappa_w * A)
assert abs(nc_c - nc_c_est) < 0.1 * nc_c_est + 2
assert abs(nk_w - nk_w_est) < 2.5 and abs(nk_c - nk_c_est) < 2.5
assert nc_c > 5 * nc_w and nk_w > 5 * nk_c

print(f"lattice constant: {A:.1f} bohr; V0: {V0:.2f} hartree")
print(f"lowest conduction edge: {EDGE:.6f} hartree")
print(f"static-hole reduction, largest error: {reduction_error:.1e} 1/bohr")
for name, g, e, bind, rho, kap in (
        ("compact", G_COMPACT, e_c, bind_c, rho_c, kappa_c),
        ("wide", G_WIDE, e_w, bind_w, rho_w, kappa_w)):
    print(f"{name}: g = {g:.2f} hartree bohr, energy {e:.6f} hartree")
    print(f"{name}: binding {bind:.6f} hartree = {bind*HARTREE_EV:.4f} eV")
    print(f"{name}: density at hole {rho:.5f} 1/bohr")
    print(f"{name}: kappa {kap:.5f} 1/bohr, 1/kappa {1/kap:.3f} bohr")
print("compact, point hole: bands, cutoff (hartree), missing binding")
print("  (hartree), leading law (hartree), ratio")
for row in zip(counts, cut_e, tail, law, ratio):
    print("  %4d %9.2f %.6f %.6f %.4f" % row)
print(f"tail exponent in cutoff energy, 81 to 161 bands: {exponent:.4f}")
print(f"error left by 41/81 extrapolation: {extrapolated:.2e} hartree")
print(f"smeared hole, s = {HOLE_WIDTH:.2f} bohr: energy {e_s:.6f} hartree")
print(f"smeared hole: density at centre {rho_s:.5f} 1/bohr")
print("smeared hole: bands, q_c*s, missing binding, law (hartree)")
for row in zip(counts, b, tail_s, law_s):
    print("  %4d %.3f %.3e %.3e" % row)
print(f"smeared tail exponent, 41 to 81 bands: {exponent_s:.3f}")
print(f"k error compact, 1 k point: {k_err_c:.4e} hartree")
print(f"  exponential law: {k_law_c:.4e} hartree")
print(f"k error wide, {NK_TEST} k points: {k_err_w:.4e} hartree")
print(f"  exponential law: {k_law_w:.4e} hartree")
print(f"one band, compact, {NK} k points: binding {one_c:.6f} hartree")
print(f"one band, compact, 15 k points: binding {one_c_fine:.6f} hartree")
print(f"one-band share of binding, compact: {100*one_c/bind_c:.1f} percent")
print(f"one-band share of binding, wide: {100*one_w/bind_w:.1f} percent")
print(f"largest probability within a {WINDOW:.1f} bohr window:")
for n, p in best.items():
    print(f"  {n} band(s): {p:.4f}")
print(f"  one-band upper bound from density: {bound:.4f}")
print(f"  compact exciton itself (161 bands): {held:.4f}")
print(f"for {100*TARGET:.0f} percent error (odd numbers only):")
print(f"  compact: {nc_c} bands (estimate {nc_c_est:.1f})")
print(f"  compact: {nk_c} k point(s) (estimate {nk_c_est:.2f})")
print(f"  wide: {nc_w} band(s)")
print(f"  wide: {nk_w} k points (estimate {nk_w_est:.1f})")
print("finished without a failed check")
```

Running it gives:

```
lattice constant: 6.0 bohr; V0: 0.20 hartree
lowest conduction edge: -0.034578 hartree
static-hole reduction, largest error: 1.9e-16 1/bohr
compact: g = 1.00 hartree bohr, energy -0.660942 hartree
compact: binding 0.626364 hartree = 17.0442 eV
compact: density at hole 1.05396 1/bohr
compact: kappa 1.14422 1/bohr, 1/kappa 0.874 bohr
wide: g = 0.02 hartree bohr, energy -0.035352 hartree
wide: binding 0.000774 hartree = 0.0210 eV
wide: density at hole 0.07666 1/bohr
wide: kappa 0.04439 1/bohr, 1/kappa 22.527 bohr
compact, point hole: bands, cutoff (hartree), missing binding
  (hartree), leading law (hartree), ratio
    11     16.59 0.099314 0.116496 0.8525
    21     60.45 0.056130 0.061022 0.9198
    41    230.43 0.029950 0.031255 0.9582
    81    899.37 0.015483 0.015820 0.9787
   161   3553.19 0.007874 0.007959 0.9892
tail exponent in cutoff energy, 81 to 161 bands: -0.4922
error left by 41/81 extrapolation: 6.55e-04 hartree
smeared hole, s = 0.05 bohr: energy -0.608139 hartree
smeared hole: density at centre 0.93828 1/bohr
smeared hole: bands, q_c*s, missing binding, law (hartree)
    11 0.288 5.219e-02 5.926e-02
    21 0.550 1.621e-02 1.703e-02
    41 1.073 1.978e-03 1.962e-03
    81 2.121 1.565e-05 1.354e-05
   161 4.215 1.575e-11 3.552e-12
smeared tail exponent, 41 to 81 bands: -3.554
k error compact, 1 k point: -2.2391e-03 hartree
  exponential law: -2.1993e-03 hartree
k error wide, 31 k points: -8.0047e-07 hartree
  exponential law: -7.9573e-07 hartree
one band, compact, 5 k points: binding 0.299484 hartree
one band, compact, 15 k points: binding 0.299663 hartree
one-band share of binding, compact: 47.8 percent
one-band share of binding, wide: 97.2 percent
largest probability within a 1.0 bohr window:
  1 band(s): 0.3181
  3 band(s): 0.5004
  5 band(s): 0.7127
  11 band(s): 0.9713
  one-band upper bound from density: 0.3182
  compact exciton itself (161 bands): 0.6600
for 5 percent error (odd numbers only):
  compact: 41 bands (estimate 40.9)
  compact: 1 k point(s) (estimate 0.61)
  wide: 1 band(s)
  wide: 17 k points (estimate 16.4)
finished without a failed check
```
